# Reduced Electric Field in Townsend from Field, Pressure and Gas Temperature: a numerical check

```python
"""
Result under test: a field of 100 V/cm in an ideal gas at 1 Torr and 300 K
has the reduced field E/N = E*k_B*T/p, approximately 311 townsend (Td).
E: electric field, N: number density of neutrals, p: pressure,
T: gas temperature, k_B: Boltzmann constant, 1 Td = 1e-21 V m^2.
A model electron swarm shows why E is divided by N: the collision frequency
is nu = N*k_c, scattering is isotropic, the gas is cold, and a fraction
delta of the electron energy is lost in each collision. Then the drift
velocity is w = e*E/(m*nu) and the mean energy is m*w^2/delta.
Calculations are in SI units; printed values are in laboratory units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import poisson

TOWNSEND = 1e-21            # V m^2
V_PER_CM = 100.0            # V/m
CM3 = 1e-6                  # m^3
k_B, e, m_e = const.k, const.e, const.m_e
torr = const.atm / 760.0    # Pa

field = 100.0 * V_PER_CM
pressure = 1.0 * torr
temperature = 300.0
hot_temperature = 600.0

rate_coefficient = 1e-7 * CM3   # m^3/s
loss_fraction = 0.25
threshold_eV = 15.0
gap = 0.02                      # m
drive_frequency = 13.56e6       # Hz
virial_size = 100.0 * CM3       # m^3/mol


def gas_density(p, T):
    return p / (k_B * T)


def reduced_field(E, p, T):
    return E / gas_density(p, T) / TOWNSEND


def loschmidt_density(p_torr, T):
    """Density scaled from the tabulated value at 1 atm and 273.15 K."""
    n0 = const.value("Loschmidt constant (273.15 K, 101.325 kPa)")
    return n0 * (p_torr / 760.0) * (273.15 / T)


def wall_pressure(N, T, mass):
    """Momentum given to a wall per area and time by a Maxwellian gas."""
    speed = np.sqrt(k_B * T / mass)

    def integrand(u):
        return 2.0 * u**2 * np.exp(-u**2 / 2) / np.sqrt(2 * np.pi)

    return N * mass * speed**2 * quad(integrand, 0, np.inf)[0]


def simulate_swarm(E, N, seed, electrons=40000, warmup=60, steps=200):
    """Time-averaged drift, mean energy in eV, collision share above threshold."""
    rng = np.random.default_rng(seed)
    nu = N * rate_coefficient
    acceleration = e * E / m_e
    v_along = np.zeros(electrons)
    v_across_sq = np.zeros(electrons)
    total_time = distance = speed_sq_time = 0.0
    above = 0
    for step in range(warmup + steps):
        t = rng.exponential(1.0 / nu, electrons)
        v_end = v_along + acceleration * t
        speed_sq = v_end**2 + v_across_sq
        if step >= warmup:
            total_time += t.sum()
            distance += (v_along * t + acceleration * t**2 / 2).sum()
            speed_sq_time += ((v_along**2 + v_across_sq) * t
                              + v_along * acceleration * t**2
                              + acceleration**2 * t**3 / 3).sum()
            energy_eV = 0.5 * m_e * speed_sq / e
            above += np.count_nonzero(energy_eV > threshold_eV)
        new_speed_sq = (1.0 - loss_fraction) * speed_sq
        cosine = rng.uniform(-1.0, 1.0, electrons)
        v_along = np.sqrt(new_speed_sq) * cosine
        v_across_sq = new_speed_sq * (1.0 - cosine**2)
    mean_energy = 0.5 * m_e * speed_sq_time / total_time / e
    return distance / total_time, mean_energy, above / (electrons * steps)


def swarm_formula(E, N):
    drift = e * E / (m_e * N * rate_coefficient)
    return drift, m_e * drift**2 / loss_fraction / e


# Conversion, with the density checked by two other roads
N = gas_density(pressure, temperature)
EN = reduced_field(field, pressure, temperature)
N_loschmidt = loschmidt_density(1.0, temperature)
assert abs(N_loschmidt / N - 1) < 1e-6
for mass_number in (4, 28):
    p_wall = wall_pressure(N, temperature, mass_number * const.atomic_mass)
    assert abs(p_wall / pressure - 1) < 1e-8
EN_loschmidt = 100.0 / (N_loschmidt * CM3) / 1e-17
assert abs(EN_loschmidt / EN - 1) < 1e-6
assert round(EN_loschmidt) == 311

# Shortcut in laboratory units, tested away from the worked example
shortcut = V_PER_CM * k_B / (torr * TOWNSEND)
test_E, test_p, test_T = 40.0, 2.5, 350.0
test_direct = test_E / (loschmidt_density(test_p, test_T) * CM3) / 1e-17
test_shortcut = shortcut * test_T * test_E / test_p
assert abs(test_shortcut / test_direct - 1) < 1e-6

# Swarm: base case, tenfold field and pressure, hot gas at fixed pressure
N_hot = gas_density(pressure, hot_temperature)
cases = [("base", field, N, 11),
         ("10x E and p", 10 * field, gas_density(10 * pressure, temperature), 22),
         ("600 K gas", field, N_hot, 33)]
simulated = {}
for name, E_case, N_case, seed in cases:
    result = simulate_swarm(E_case, N_case, seed)
    expected = swarm_formula(E_case, N_case)
    # Sampling errors are about 0.1 percent for drift and for energy
    assert abs(result[0] / expected[0] - 1) < 0.006
    assert abs(result[1] / expected[1] - 1) < 0.012
    simulated[name] = result
base, scaled, hot = (simulated[c[0]] for c in cases)
assert abs(scaled[0] / base[0] - 1) < 0.01
assert abs(scaled[1] / base[1] - 1) < 0.02
assert abs(hot[0] / base[0] - 2) < 0.02
assert abs(hot[1] / base[1] - 4) < 0.08

# Field-free energy decay: average over the Poisson number of collisions
for decay_times in (0.5, 1.0, 2.0):
    counts = np.arange(200)
    weights = poisson.pmf(counts, decay_times / loss_fraction)
    remaining = np.sum(weights * (1 - loss_fraction)**counts)
    assert abs(remaining - np.exp(-decay_times)) < 1e-10

# Sizes of neglected effects
drift, energy = swarm_formula(field, N)
nu = N * rate_coefficient
relax_time = 1.0 / (loss_fraction * nu)
relax_length = drift * relax_time
phase = 2 * np.pi * drive_frequency * relax_time
nonideal = virial_size * N / const.N_A
thermal_ratio = 1.5 * k_B * temperature / (energy * e)
share = base[2]
growth = share * nu * gap / drift
loss_ratio = share * threshold_eV / (loss_fraction * energy)

print("CONVERSION")
print(f"Field: {field / V_PER_CM:.0f} V/cm")
print(f"Pressure: {pressure / torr:.0f} Torr = {pressure:.3f} Pa")
print(f"Gas temperature: {temperature:.0f} K")
print(f"Boltzmann constant: {k_B:.6e} J/K")
print(f"Gas density from gas law: {N * CM3:.4e} cm^-3")
print(f"Gas density from Loschmidt value: {N_loschmidt * CM3:.4e} cm^-3")
print(f"E/N: {field / N * 1e4:.4e} V cm^2 = {field / N:.4e} V m^2")
print(f"E/N: {EN:.2f} Td")
print(f"Shortcut constant C: {shortcut:.6f} Td Torr cm/(V K)")
print(f"Second case: {test_E:.0f} V/cm, {test_p:.1f} Torr, {test_T:.0f} K")
print(f"Second case, shortcut: {test_shortcut:.3f} Td")
print(f"Second case, Loschmidt density: {test_direct:.3f} Td")
print("MODEL SWARM")
print(f"Rate coefficient: {rate_coefficient / CM3:.1e} cm^3/s")
print(f"Energy fraction lost per collision: {loss_fraction:.2f}")
print(f"Collision frequency: {nu:.3e} 1/s")
print(f"Drift velocity, formula: {drift * 100:.3e} cm/s")
print(f"Mean energy, formula: {energy:.2f} eV")
for name, E_case, N_case, seed in cases:
    w_sim, energy_sim, _ = simulated[name]
    print(f"{name}: E/N = {E_case / N_case / TOWNSEND:.1f} Td")
    print(f"  simulated drift velocity: {w_sim * 100:.3e} cm/s")
    print(f"  simulated mean energy: {energy_sim:.2f} eV")
print("NEGLECTED EFFECTS")
print(f"Gas density at 600 K, same pressure: {N_hot * CM3:.4e} cm^-3")
print(f"Assumed virial size: {virial_size / CM3:.0f} cm^3/mol")
print(f"Relative non-ideality of gas: {nonideal:.1e}")
print(f"Gas thermal energy / electron energy: {thermal_ratio:.4f}")
print(f"Energy relaxation time: {relax_time * 1e9:.2f} ns")
print(f"Energy relaxation length: {relax_length * 1e3:.2f} mm")
print(f"Electrode gap: {gap * 1e3:.0f} mm")
print(f"Drive frequency: {drive_frequency / 1e6:.2f} MHz")
print(f"Angular frequency x relaxation time: {phase:.3f}")
print(f"Ionization threshold: {threshold_eV:.0f} eV")
print(f"Collisions above threshold: {100 * share:.1f} percent")
print(f"High estimate, ionizations per electron in gap: {growth:.1f}")
print(f"High estimate, ionization loss / model loss: {loss_ratio:.2f}")
print("finished without a failed check")
```

It prints:

```
CONVERSION
Field: 100 V/cm
Pressure: 1 Torr = 133.322 Pa
Gas temperature: 300 K
Boltzmann constant: 1.380649e-23 J/K
Gas density from gas law: 3.2188e+16 cm^-3
Gas density from Loschmidt value: 3.2188e+16 cm^-3
E/N: 3.1067e-15 V cm^2 = 3.1067e-19 V m^2
E/N: 310.67 Td
Shortcut constant C: 0.010356 Td Torr cm/(V K)
Second case: 40 V/cm, 2.5 Torr, 350 K
Second case, shortcut: 57.992 Td
Second case, Loschmidt density: 57.992 Td
MODEL SWARM
Rate coefficient: 1.0e-07 cm^3/s
Energy fraction lost per collision: 0.25
Collision frequency: 3.219e+09 1/s
Drift velocity, formula: 5.464e+07 cm/s
Mean energy, formula: 6.79 eV
base: E/N = 310.7 Td
  simulated drift velocity: 5.460e+07 cm/s
  simulated mean energy: 6.78 eV
10x E and p: E/N = 310.7 Td
  simulated drift velocity: 5.466e+07 cm/s
  simulated mean energy: 6.79 eV
600 K gas: E/N = 621.3 Td
  simulated drift velocity: 1.092e+08 cm/s
  simulated mean energy: 27.15 eV
NEGLECTED EFFECTS
Gas density at 600 K, same pressure: 1.6094e+16 cm^-3
Assumed virial size: 100 cm^3/mol
Relative non-ideality of gas: 5.3e-06
Gas thermal energy / electron energy: 0.0057
Energy relaxation time: 1.24 ns
Energy relaxation length: 0.68 mm
Electrode gap: 20 mm
Drive frequency: 13.56 MHz
Angular frequency x relaxation time: 0.106
Ionization threshold: 15 eV
Collisions above threshold: 10.4 percent
High estimate, ionizations per electron in gap: 12.3
High estimate, ionization loss / model loss: 0.92
finished without a failed check
```
